# The Kingston–Neustadter and Garrett–Brattain space-charge function

The charge per unit area in the space-charge layer of a semiconductor follows from the band bending at its surface by one integration of the Poisson–Boltzmann equation. The derivation below pauses at each **Predict**. Cover what follows, write down your own next step, and then compare.

## 1. Premises and conventions

The semiconductor fills the half-space $x>0$, with its surface at $x=0$. All quantities depend on $x$ alone. The elementary charge is $q>0$, so that $\mathrm e^{v}$ can denote the exponential. The premises are:

1. **Equilibrium.** The Fermi level $E_F$ is the same at every depth.
2. **Boltzmann statistics and rigid bands.** The electrostatic potential $\varphi(x)$ shifts all band energies by $-q\varphi$ and leaves the gap unchanged.
3. **Fixed dopant charge.** The net density of ionised dopants, $N_D^+-N_A^-$, does not depend on $x$.
4. **Linear dielectric.** The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$ throughout.
5. **Neutral, field-free bulk.** As $x\to\infty$, both $\varphi$ and $d\varphi/dx$ tend to zero, and so does the charge density.

Let $E_i$ be the intrinsic level, the Fermi-level position at which electron and hole densities both equal $n_i$. Define

$$u(x)=\frac{E_F-E_i(x)}{k_BT},\qquad v(x)=\frac{q\varphi(x)}{k_BT}.$$

Since $E_i(x)=E_i(\infty)-q\varphi(x)$, these are related by

$$u(x)=u_b+v(x).$$

The index $b$ marks the bulk and $s$ the surface. With this convention, p-type material has $u_b<0$ and n-type material has $u_b>0$. Positive $v_s$ means bands bent downwards towards the surface.

The symbol $Q_{sc}$ denotes the charge of the space-charge layer per unit area. Charge in surface states at $x=0$ is not included in it.

## 2. The charge density

Boltzmann statistics gives

$$n=n_i\mathrm e^{u}=n_b\mathrm e^{v},\qquad p=n_i\mathrm e^{-u}=p_b\mathrm e^{-v},$$

and the charge density is $\rho=q(p-n+N_D^+-N_A^-)$.

**Predict:** The dopant densities have not been specified. Which premise removes them from the equation?

The neutral bulk does. Setting $\rho=0$ at $v=0$ gives

$$N_D^+-N_A^-=n_b-p_b=2n_i\sinh u_b .$$

By premise 3 this value holds at every depth. Therefore

$$\rho=2qn_i\left[\sinh u_b-\sinh(u_b+v)\right].$$

The hyperbolic sine is an increasing function, so $\rho$ has the sign opposite to $v$. Where the potential is raised, the layer is negatively charged.

## 3. Poisson's equation in scaled form

Poisson's equation is $d^2\varphi/dx^2=-\rho/\varepsilon$. Multiplication by $q/k_BT$ gives

$$\frac{d^2v}{dx^2}=\frac{2q^2n_i}{\varepsilon k_BT}\left[\sinh(u_b+v)-\sinh u_b\right].$$

**Predict:** Which length makes the equation read $d^2v/dx^2=v/L_D^2$ when $\lvert v\rvert$ is small?

To first order in $v$, the bracket is $v\cosh u_b$. The prefactor therefore becomes $2q^2n_i\cosh u_b/(\varepsilon k_BT)$. Because $n_b+p_b=2n_i\cosh u_b$, the required length is

$$L_D=\sqrt{\frac{\varepsilon k_BT}{q^2(n_b+p_b)}} .$$

This Debye length counts both carrier types. In terms of it, the full equation is

$$\frac{d^2v}{dx^2}=\frac{1}{L_D^2}\,\frac{\sinh(u_b+v)-\sinh u_b}{\cosh u_b}. \tag{A}$$

## 4. The first integral

**Predict:** The right side of (A) depends on $v$ but not explicitly on $x$. What factor turns both sides into total derivatives?

The factor is $dv/dx$. On the left it gives

$$\frac{dv}{dx}\frac{d^2v}{dx^2}=\frac{d}{dx}\left[\frac12\left(\frac{dv}{dx}\right)^2\right].$$

On the right it changes the integration variable from $x$ to $v$. Integrate from the bulk, where $v=0$ and $dv/dx=0$, to a point where the reduced potential is $v$:

$$\frac12\left(\frac{dv}{dx}\right)^2=\frac{1}{L_D^2}\int_0^{v}\frac{\sinh(u_b+y)-\sinh u_b}{\cosh u_b}\,dy=\frac{G(v)}{L_D^2}.$$

The first term integrates to $[\cosh(u_b+v)-\cosh u_b]/\cosh u_b$ and the second to $-v\tanh u_b$. Hence

$$G(v)=\frac{\cosh(u_b+v)}{\cosh u_b}-v\tanh u_b-1 .$$

**Predict:** A square root comes next. Can $G$ be negative?

It cannot. From the integral, $G(0)=0$ and $G'(0)=0$. The second derivative,

$$G''(v)=\frac{\cosh(u_b+v)}{\cosh u_b},$$

is positive for every $v$. A strictly convex function with zero value and zero slope at the origin is positive everywhere else. So the function

$$F(u_b,v)=\sqrt2\left[\frac{\cosh(u_b+v)}{\cosh u_b}-v\tanh u_b-1\right]^{1/2}$$

is real, and $\lvert dv/dx\rvert=F/L_D$.

The sign of the slope also follows. Suppose $v_s\neq0$.

- If $v$ reached zero at a finite depth, then $G=0$ would make $dv/dx$ zero there too. The solution of (A) with these two values is $v=0$ at all depths, which contradicts $v_s\neq0$. Thus $v$ keeps its sign.
- Since $G>0$ for $v\neq0$, the slope never vanishes, and it also keeps its sign.
- Since $v$ must tend to zero in the bulk, $\lvert v\rvert$ decreases with depth.

The slope is therefore opposite in sign to $v$:

$$\frac{dv}{dx}=-\operatorname{sgn}(v)\,\frac{F(u_b,v)}{L_D}. \tag{B}$$

## 5. From the surface slope to the charge

**Predict:** Must the profile $v(x)$ be found before the charge can be calculated?

No. Poisson's equation turns the charge integral into a difference of slopes:

$$Q_{sc}=\int_0^\infty\rho\,dx=-\varepsilon\int_0^\infty\frac{d^2\varphi}{dx^2}\,dx=\varepsilon\left.\frac{d\varphi}{dx}\right|_{0}.$$

The slope at infinity vanished by premise 5. Insert $\varphi=k_BTv/q$ and equation (B):

$$Q_{sc}=-\operatorname{sgn}(v_s)\,\frac{\varepsilon k_BT}{qL_D}\,F(u_b,v_s).$$

The definition of $L_D$ gives $\varepsilon k_BT/q=q(n_b+p_b)L_D^2$. The result is

$$\boxed{\lvert Q_{sc}\rvert=q(n_b+p_b)L_D\,F(u_b,v_s)} \tag{C}$$

with $Q_{sc}$ negative for $v_s>0$ and positive for $v_s<0$.

## 6. A check by summing the charge

In intrinsic material $u_b=0$, and the profile can be found in closed form. This allows the charge to be added up layer by layer, without using the surface slope.

Take $v_s>0$ and measure depth as $z=x/L_D$. The identity $\cosh v-1=2\sinh^2(v/2)$ gives $F=2\sinh(v/2)$, so (B) becomes

$$\frac{dv}{dz}=-2\sinh\frac v2 .$$

**Predict:** Let $t=\tanh(v/4)$. What equation does $t$ obey?

Differentiation gives $dt/dz=\tfrac14(1-t^2)\,dv/dz$. With $\sinh(v/2)=2t/(1-t^2)$, this reduces to $dt/dz=-t$. Hence $t=t_s\mathrm e^{-z}$, where $t_s=\tanh(v_s/4)$.

The charge density is $\rho=-2qn_i\sinh v$. In terms of $t$,

$$\sinh v=2\sinh\frac v2\cosh\frac v2=\frac{4t(1+t^2)}{(1-t^2)^2}.$$

Using $dz=-dt/t$, the sum over the layer is

$$\int_0^\infty\sinh v\,dz=\int_0^{t_s}\frac{4(1+t^2)}{(1-t^2)^2}\,dt=\frac{4t_s}{1-t_s^2}=2\sinh\frac{v_s}{2}.$$

Thus $\lvert Q_{sc}\rvert=2qn_iL_D\cdot2\sinh(v_s/2)$. Since $n_b+p_b=2n_i$, this agrees with (C), including its prefactor.

## 7. Separating the carrier contributions

**Predict:** Which terms of $G$ come from electrons and which from holes? Try replacing the hyperbolic functions by $n_b$ and $p_b$.

The replacements are

$$\frac{\cosh(u_b+v)}{\cosh u_b}=\frac{n_b\mathrm e^{v}+p_b\mathrm e^{-v}}{n_b+p_b},\qquad \tanh u_b=\frac{n_b-p_b}{n_b+p_b}.$$

With the ratio $r=n_b/p_b=\mathrm e^{2u_b}$, they give

$$\frac{F^2}{2}=G=\frac{(\mathrm e^{-v}+v-1)+r(\mathrm e^{v}-v-1)}{1+r}. \tag{D}$$

The first parenthesis belongs to holes together with the dopant charge that balances them in the bulk. The second belongs to electrons and their balancing charge.

The function $G$ is unchanged when $u_b$ and $v$ both change sign. It is therefore enough to discuss p-type material. The n-type results follow by reversing the sign of $v_s$.

## 8. The limiting forms

### Near flat band

The derivatives of $G$ at $v=0$ are $G'=0$, $G''=1$ and $G'''=\tanh u_b$. Hence

$$G=\frac{v^2}{2}+\frac{v^3}{6}\tanh u_b+\dots,\qquad F\to\lvert v_s\rvert\quad(v_s\to0).$$

This limit holds for any doping.

### Accumulation

In p-type material, accumulation means $v_s<0$.

**Predict:** Which term of (D) grows fastest as $v_s\to-\infty$?

It is $\mathrm e^{-v_s}=\mathrm e^{\lvert v_s\rvert}$, from the holes. Therefore

$$F\to\sqrt{\frac{2}{1+r}}\;\mathrm e^{\lvert v_s\rvert/2},$$

which becomes $\sqrt2\,\mathrm e^{\lvert v_s\rvert/2}$ for $r\ll1$.

### Depletion

Now let $v_s>0$. When $r\to0$ at fixed $v_s$, (D) leaves

$$G\to\mathrm e^{-v_s}+v_s-1 .$$

If $v_s$ is also large compared with one, the exponential drops out and

$$F\simeq\sqrt{2(v_s-1)} .$$

The linear term comes from the fixed dopant charge. The $-1$ remains from the holes.

### Inversion

**Predict:** At what band bending does the surface electron density equal the bulk hole density?

The condition $n_b\mathrm e^{v_s}=p_b$ gives $v_s=-2u_b=2\lvert u_b\rvert$. At this point $\cosh(u_b+v_s)=\cosh u_b$, so

$$F(u_b,2\lvert u_b\rvert)=2\sqrt{\lvert u_b\rvert\tanh\lvert u_b\rvert}.$$

As $v_s\to\infty$, the electron term in (D) grows fastest:

$$F\to\sqrt{\frac{2r}{1+r}}\;\mathrm e^{v_s/2}.$$

For $r\ll1$ this is $\sqrt2\,\mathrm e^{(v_s-2\lvert u_b\rvert)/2}$.

**Predict:** Does the exponential already control the charge at $v_s=2\lvert u_b\rvert$?

At that point $r\mathrm e^{v_s}=1$, while the linear part is $v_s-1=2\lvert u_b\rvert-1$. For $\lvert u_b\rvert>1$ the linear part is larger. The two become equal at $v_\times=2\lvert u_b\rvert+y$, where

$$\mathrm e^{y}=2\lvert u_b\rvert+y-1 . \tag{E}$$

For $\lvert u_b\rvert>1$ this equation has one positive root. The difference $\mathrm e^{y}-y-2\lvert u_b\rvert+1$ is negative at $y=0$, increases for $y>0$, and eventually becomes positive. Exponential growth of the charge thus takes over at $v_\times$, beyond the point where the surface electron density reaches $p_b$.

## 9. Illustration: p-type silicon in inversion

Consider p-type silicon with a resistivity of 10 Ω cm at 300 K. Its surface potential is raised by 0.75 V relative to the bulk.

The relative permittivity is 11.7 (300 K, Ioffe Institute compilation). The model further uses an assumed hole mobility of 450 cm²/(V s) and an assumed intrinsic density of 10¹⁰ cm⁻³. The bulk current is taken to be carried by holes alone. The numbers below belong to this model crystal.

**Bulk.** The resistivity gives

$$p_b=\frac{1}{q\mu_p\rho_{\mathrm{el}}},$$

where $\rho_{\mathrm{el}}$ is the resistivity. The hole density is 1.39 × 10¹⁵ cm⁻³. Then $u_b=-\ln(p_b/n_i)$ is −11.8, and $n_b=n_i^2/p_b$ is 7.21 × 10⁴ cm⁻³. The Debye length is 110 nm.

**Predict:** Is the given band bending enough for the exponential to control the charge?

The surface electron density equals $p_b$ at a surface potential of 0.612 V. Equation (E) puts the takeover by the exponential at 0.696 V. The given potential lies above both.

**Surface.** The reduced band bending $v_s=q\varphi_s/k_BT$ is 29.0. The electron term $\mathrm e^{v_s-2\lvert u_b\rvert}$ is 207, against 28.0 for the linear term $v_s-1$. The full function gives $F$ = 21.7.

**Charge.** Equation (C) yields $\lvert Q_{sc}\rvert$ = 5.29 × 10⁻⁸ C/cm². The charge is negative because $v_s>0$. Divided by $q$, it corresponds to 3.30 × 10¹¹ elementary charges per cm², counting electrons and uncompensated acceptors together. The magnitude of the field just inside the surface, $\lvert Q_{sc}\rvert/\varepsilon$, is 5.10 × 10⁴ V/cm.

**Boltzmann premise.** Take the band gap as 1.12 eV (300 K, listed by Wing 2021), and let $E_i$ lie at midgap, as an assumption of the model. The conduction-band edge at the surface is then 0.116 eV above the Fermi level, or $\eta$ = 4.49 in units of $k_BT$. At that edge, the Boltzmann factor $\mathrm e^{-\eta}$ exceeds the Fermi–Dirac occupation $1/(\mathrm e^{\eta}+1)$ by the fraction $\mathrm e^{-\eta}$, which is 1.12 %. For higher conduction states the fraction is smaller.

**Predict:** For the same crystal, which limiting form belongs to each band bending in the first column?

| $v_s$ | Regime | Limiting form for $r\ll1$ | Its value | Full $F$ |
|---|---|---|---|---|
| −5 | accumulation | $\sqrt2\,\mathrm e^{\lvert v_s\rvert/2}$ | 17.2 | 16.9 |
| 0.1 | near flat band | $\lvert v_s\rvert$ | 0.1 | 0.0984 |
| 12 | depletion | $\sqrt{2(v_s-1)}$ | 4.69 | 4.69 |
| 29.0 | inversion | $\sqrt2\,\mathrm e^{(v_s-2\lvert u_b\rvert)/2}$ | 20.3 | 21.7 |

In the last row the full function exceeds the limiting form, because the linear term still contributes to $F^2$. Adding it back gives $\sqrt{2(\mathrm e^{v_s-2\lvert u_b\rvert}+v_s-1)}$ = 21.7, which reproduces the full value to the figures shown.